# Choosing the Finite-Field Step for Dipoles and Polarizabilities from Noisy Energies: verification in Python

```python
"""
Optimal finite-field steps for energy derivatives with noisy energies.

Result under test: if every energy has an error of at most eps, and only the
leading truncation term is kept, the central differences for E' and E'' used
here have the smallest worst-case error at
    F1 = (3 eps/|E'''|)^(1/3)   and   F2 = (48 eps/|E''''|)^(1/4).

Model: two electrons on two sites A (x=-d/2) and B (x=+d/2), full CI singlets.
  t hopping (eV), U on-site repulsion (eV), OFFSET site energy B minus A (eV),
  d separation (angstrom), F field along x (V/angstrom).
Energies in eV; the n-th field derivative has unit eV/(V/angstrom)^n.
"""
from itertools import product
from math import factorial, log, exp, sqrt
import numpy as np
import mpmath as mp
from scipy.constants import physical_constants
from scipy.optimize import minimize_scalar

t, U, OFFSET, d = 1.0, 4.0, 2.0, 2.0
DECIMALS = 6
eps = 0.5 * 10.0**(-DECIMALS)


def hamiltonian(field, offset=OFFSET):
    delta = offset + d * np.asarray(field, dtype=float)
    h = np.zeros(delta.shape + (3, 3))
    h[..., 0, 0] = U - delta
    h[..., 1, 1] = U + delta
    for k in (0, 1):
        h[..., k, 2] = h[..., 2, k] = -sqrt(2) * t
    return h


def energy(field, offset=OFFSET):
    return np.linalg.eigvalsh(hamiltonian(field, offset))[..., 0]


def rounded_energy(field):
    return np.round(energy(field), DECIMALS)


# Reference derivatives: power series solution of the characteristic cubic
# E[(U-E)^2 - delta^2] + 4 t^2 (U-E) = 0 with delta = OFFSET + d F.
ORDER = 6


def times(a, b):
    return np.convolve(a, b)[:ORDER + 1]


E0 = float(energy(0.0))
series = np.zeros(ORDER + 1)
series[0] = E0
delta_series = np.zeros(ORDER + 1)
delta_series[:2] = OFFSET, d
slope = (U - E0)**2 - OFFSET**2 - 2 * E0 * (U - E0) - 4 * t**2
for n in range(1, ORDER + 1):
    gap = -series
    gap[0] += U
    cubic = times(series, times(gap, gap) - times(delta_series, delta_series))
    cubic = cubic + 4 * t**2 * gap
    series[n] = -cubic[n] / slope
deriv = [factorial(n) * series[n] for n in range(ORDER + 1)]


# Check them by high-precision numerical differentiation of the eigenvalue.
def precise_energy(field):
    delta = mp.mpf(OFFSET) + mp.mpf(d) * field
    c = -mp.sqrt(2) * mp.mpf(t)
    h = mp.matrix([[U - delta, 0, c], [0, U + delta, c], [c, c, 0]])
    return min(mp.eigsy(h, eigvals_only=True))


for n in range(1, ORDER + 1):
    direct = float(mp.diff(precise_energy, 0, n))
    assert abs(direct - deriv[n]) < 1e-8 * max(1.0, abs(direct)), n

# The first derivative is also the expectation value of dH/dF.
ground = np.linalg.eigh(hamiltonian(0.0))[1][:, 0]
assert abs(ground @ (np.array([-d, d, 0.0]) * ground) - deriv[1]) < 1e-11

# Difference formulas: (field multiples, weights, power of step, derivative)
FIRST = ((1, -1), (0.5, -0.5), 1, 1)
SECOND = ((1, 0, -1), (1.0, -2.0, 1.0), 2, 2)
ONE_SIDED = ((1, 0), (1.0, -1.0), 1, 1)


def difference(rule, step, source=energy):
    points, weights, power, _ = rule
    total = sum(w * source(p * step) for p, w in zip(points, weights))
    return total / step**power


def worst_error(rule, step, noise):
    """Largest error over all sign choices of the energy errors."""
    _, weights, power, n = rule
    clean = difference(rule, step) - deriv[n]
    return max(abs(clean + noise * np.dot(s, weights) / step**power)
               for s in product((-1, 1), repeat=len(weights)))


def best_step(error_of_step):
    res = minimize_scalar(lambda y: error_of_step(exp(y)),
                          bounds=(log(1e-5), log(0.6)), method="bounded",
                          options={"xatol": 1e-7})
    return exp(res.x), res.fun


# Derived formulas
F1 = (3 * eps / abs(deriv[3]))**(1 / 3)
F2 = (48 * eps / abs(deriv[4]))**(1 / 4)
min1 = 1.5 * eps / F1
min2 = 2 * sqrt(eps * abs(deriv[4]) / 3)


def bound1(step):
    return step**2 * abs(deriv[3]) / 6 + eps / step


def bound2(step):
    return step**2 * abs(deriv[4]) / 12 + 4 * eps / step**2


num1, err1 = best_step(lambda f: worst_error(FIRST, f, eps))
num2, err2 = best_step(lambda f: worst_error(SECOND, f, eps))
num0, _ = best_step(lambda f: worst_error(ONE_SIDED, f, eps))
F0 = 2 * sqrt(eps / abs(deriv[2]))
assert abs(num1 / F1 - 1) < 5e-3 and abs(err1 / min1 - 1) < 5e-3
assert abs(num2 / F2 - 1) < 5e-3 and abs(err2 / min2 - 1) < 5e-3
assert abs(num0 / F0 - 1) < 1e-2

# Powers of the noise, from numerically located minima
levels = np.array([1e-8, 1e-7, 1e-6, 1e-5])
powers = {}
for name, rule, p_step, p_err in (("first", FIRST, 1/3, 2/3),
                                  ("second", SECOND, 1/4, 1/2),
                                  ("one-sided", ONE_SIDED, 1/2, 1/2)):
    found = np.array([best_step(lambda f: worst_error(rule, f, e))
                      for e in levels])
    fit = [np.polyfit(np.log(levels), np.log(found[:, k]), 1)[0]
           for k in (0, 1)]
    assert abs(fit[0] - p_step) < 3e-3 and abs(fit[1] - p_err) < 3e-3, name
    powers[name] = fit

# Cost of a step wrong by a factor of two
cost = {}
for x in (0.5, 2.0):
    cost[x] = (worst_error(FIRST, x * F1, eps) / err1,
               worst_error(SECOND, x * F2, eps) / err2)
    assert abs(cost[x][0] / ((x**2 + 2 / x) / 3) - 1) < 1e-2
    assert abs(cost[x][1] / ((x**2 + 1 / x**2) / 2) - 1) < 1e-2

# Independent random errors: minimize the sampled root-mean-square error
sigma = eps / sqrt(3)
rms1 = (3 * sigma / abs(deriv[3]))**(1 / 3)
rms2 = (12 * sqrt(6) * sigma / abs(deriv[4]))**(1 / 4)
draws = np.random.default_rng(7).normal(0.0, sigma, (3, 200000))


def sampled_rms(rule, step):
    _, weights, power, n = rule
    noise = np.array(weights) @ draws[:len(weights)] / step**power
    return sqrt(np.mean((difference(rule, step) - deriv[n] + noise)**2))


mc1, _ = best_step(lambda f: sampled_rms(FIRST, f))
mc2, _ = best_step(lambda f: sampled_rms(SECOND, f))
assert abs(mc1 / rms1 - 1) < 0.02 and abs(mc2 / rms2 - 1) < 0.02

# Inversion-symmetric sites: no truncation error in the first derivative
even_slope = (energy(0.2, 0.0) - energy(-0.2, 0.0)) / 0.4
assert abs(even_slope) < 1e-12
assert abs(difference(FIRST, 0.2) - deriv[1]) > 1e-4

# Real rounding: largest error among 4000 steps within 10 % of each centre
table = []
for x in (0.2, 1.0, 5.0):
    row = [x]
    for rule, centre, bound in ((FIRST, F1, bound1), (SECOND, F2, bound2)):
        steps = x * centre * np.linspace(0.9, 1.1, 4000)
        errors = abs(difference(rule, steps, rounded_energy) - deriv[rule[3]])
        ratio = np.max(errors / bound(steps))
        assert 0.45 < ratio < 1.03, (x, rule[3], ratio)
        row += [errors.max(), bound(steps).max()]
    table.append(row)
assert table[1][1] < min(table[0][1], table[2][1])
assert table[1][3] < min(table[0][3], table[2][3])

# Pilot calculation with rounded energies only
h = 0.2
pilot = {k: float(rounded_energy(k * h)) for k in (-2, -1, 0, 1, 2)}
third = (pilot[2] - 2 * pilot[1] + 2 * pilot[-1] - pilot[-2]) / (2 * h**3)
fourth = (pilot[2] - 4 * pilot[1] + 6 * pilot[0] - 4 * pilot[-1]
          + pilot[-2]) / h**4
pilot1 = (3 * eps / abs(third))**(1 / 3)
pilot2 = (48 * eps / abs(fourth))**(1 / 4)
assert abs(pilot1 / F1 - 1) < 0.05 and abs(pilot2 / F2 - 1) < 0.05

# Final derivatives at conveniently rounded steps
s1, s2 = round(pilot1, 3), round(pilot2, 2)
D1 = float(difference(FIRST, s1, rounded_energy))
D2 = float(difference(SECOND, s2, rounded_energy))
assert abs(D1 - deriv[1]) < 1.01 * bound1(s1)
assert abs(D2 - deriv[2]) < 1.01 * bound2(s2)

next1 = F1**2 * abs(deriv[5] / (20 * deriv[3]))
next2 = F2**2 * abs(deriv[6] / (30 * deriv[4]))
assert next1 < 0.01 and next2 < 0.01
au_field = physical_constants["atomic unit of electric field"][0] * 1e-10

print(f"t, U, offset = {t:.1f}, {U:.1f}, {OFFSET:.1f} eV; d = {d:.1f} angstrom")
print(f"energy error bound eps = {eps:.1e} eV")
print(f"E(0) = {E0:.8f} eV")
for n in range(1, ORDER + 1):
    print(f"derivative {n} = {deriv[n]:.7f} eV/(V/angstrom)^{n}")
print(f"F1 formula {F1:.5f}, numerical {num1:.5f} V/angstrom")
print(f"F2 formula {F2:.5f}, numerical {num2:.5f} V/angstrom")
print(f"one-sided step: formula {F0:.5f}, numerical {num0:.5f} V/angstrom")
print(f"atomic unit of field = {au_field:.4f} V/angstrom")
print(f"F1 = {F1/au_field:.3e}, F2 = {F2/au_field:.3e} atomic units")
print(f"F1: truncation {F1**2*abs(deriv[3])/6:.3e}, noise {eps/F1:.3e} e angstrom")
print(f"F2: truncation {F2**2*abs(deriv[4])/12:.3e}, "
      f"noise {4*eps/F2**2:.3e} e angstrom^2/V")
print(f"least bound, first: formula {min1:.3e}, numerical {err1:.3e} e angstrom")
print(f"least bound, second: formula {min2:.3e}, "
      f"numerical {err2:.3e} e angstrom^2/V")
print(f"next Taylor term / leading: first {next1:.1e}, second {next2:.1e}")
for name, fit in powers.items():
    print(f"noise powers, {name}: step {fit[0]:.4f}, least error {fit[1]:.4f}")
for x, c in cost.items():
    print(f"step x {x:.1f}: error x {c[0]:.3f} (first), x {c[1]:.3f} (second)")
print(f"random errors, sigma = {sigma:.3e} eV")
print(f"rms step, first: formula {rms1:.5f}, sampled {mc1:.5f} V/angstrom")
print(f"rms step, second: formula {rms2:.5f}, sampled {mc2:.5f} V/angstrom")
print("rounded energies, sampled steps within 10 % of x*F_opt: largest error (bound)")
for x, e1, b1, e2, b2 in table:
    print(f"x={x:.1f}: first {e1:.2e} ({b1:.2e}) e angstrom; "
          f"second {e2:.2e} ({b2:.2e}) e angstrom^2/V")
print(f"pilot step h = {h:.1f} V/angstrom")
for k, value in pilot.items():
    print(f"pilot E({k*h:+.1f}) = {value:.6f} eV")
print(f"pilot derivatives: third {third:.4f}, fourth {fourth:.4f} (units as above)")
print(f"pilot steps: F1 {pilot1:.5f}, F2 {pilot2:.5f} V/angstrom")
for s in (s1, s2):
    print(f"E(+{s:.3f}) = {float(rounded_energy(s)):.6f} eV, "
          f"E(-{s:.3f}) = {float(rounded_energy(-s)):.6f} eV")
print(f"dipole -D1 = {-D1:.6f}, reference {-deriv[1]:.6f} e angstrom")
print(f"  error {abs(D1-deriv[1]):.2e}, bound {bound1(s1):.2e} e angstrom")
print(f"polarizability -D2 = {-D2:.6f}, reference {-deriv[2]:.6f} e angstrom^2/V")
print(f"  error {abs(D2-deriv[2]):.2e}, bound {bound2(s2):.2e} e angstrom^2/V")
print("checks complete")
```

It prints:

```
t, U, offset = 1.0, 4.0, 2.0 eV; d = 2.0 angstrom
energy error bound eps = 5.0e-07 eV
E(0) = -0.96238861 eV
derivative 1 = -0.2941196 eV/(V/angstrom)^1
derivative 2 = -0.4019364 eV/(V/angstrom)^2
derivative 3 = -0.3373359 eV/(V/angstrom)^3
derivative 4 = -0.3683152 eV/(V/angstrom)^4
derivative 5 = 0.2148874 eV/(V/angstrom)^5
derivative 6 = 2.0650995 eV/(V/angstrom)^6
F1 formula 0.01644, numerical 0.01644 V/angstrom
F2 formula 0.08985, numerical 0.08991 V/angstrom
one-sided step: formula 0.00223, numerical 0.00223 V/angstrom
atomic unit of field = 51.4221 V/angstrom
F1 = 3.198e-04, F2 = 1.747e-03 atomic units
F1: truncation 1.520e-05, noise 3.041e-05 e angstrom
F2: truncation 2.478e-04, noise 2.478e-04 e angstrom^2/V
least bound, first: formula 4.561e-05, numerical 4.561e-05 e angstrom
least bound, second: formula 4.955e-04, numerical 4.951e-04 e angstrom^2/V
next Taylor term / leading: first 8.6e-06, second 1.5e-03
noise powers, first: step 0.3333, least error 0.6667
noise powers, second: step 0.2505, least error 0.4995
noise powers, one-sided: step 0.4996, least error 0.5002
step x 0.5: error x 1.417 (first), x 2.127 (second)
step x 2.0: error x 1.667 (first), x 2.115 (second)
random errors, sigma = 2.887e-07 eV
rms step, first: formula 0.01369, sampled 0.01369 V/angstrom
rms step, second: formula 0.06928, sampled 0.06931 V/angstrom
rounded energies, sampled steps within 10 % of x*F_opt: largest error (bound)
x=0.2: first 1.60e-04 (1.69e-04) e angstrom; second 6.52e-03 (7.65e-03) e angstrom^2/V
x=1.0: first 4.53e-05 (4.61e-05) e angstrom; second 3.11e-04 (5.07e-04) e angstrom^2/V
x=5.0: first 4.64e-04 (4.65e-04) e angstrom; second 7.15e-03 (7.50e-03) e angstrom^2/V
pilot step h = 0.2 V/angstrom
pilot E(-0.4) = -0.873699 eV
pilot E(-0.2) = -0.911179 eV
pilot E(+0.0) = -0.962389 eV
pilot E(+0.2) = -1.029725 eV
pilot E(+0.4) = -1.116150 eV
pilot derivatives: third -0.3349, fourth -0.3544 (units as above)
pilot steps: F1 0.01648, F2 0.09072 V/angstrom
E(+0.016) = -0.967146 eV, E(-0.016) = -0.957734 eV
E(+0.090) = -0.990529 eV, E(-0.090) = -0.937506 eV
dipole -D1 = 0.294125, reference 0.294120 e angstrom
  error 5.37e-06, bound 4.56e-05 e angstrom
polarizability -D2 = 0.402099, reference 0.401936 e angstrom^2/V
  error 1.62e-04, bound 4.96e-04 e angstrom^2/V
checks complete
```
